# The dimer method: finite-difference error and convergence to an adatom saddle

Before searching for the saddle of an adatom hop, one must choose how far apart to place the two images of the dimer, and which force is to move the pair. The barrier found by the search enters the hop rate through an exponential, so it matters whether these choices alter the saddle or only the path to it. The curvature, the axis and the motion of the midpoint are treated in turn, and cheaper choices of force are compared with those adopted.

## A curvature from two forces

Let \(V(\mathbf R)\) be a smooth potential energy, \(\mathbf F=-\nabla V\) the force and \(H\) the matrix of second derivatives. The algebra is in atomic units; numbers are in eV and Å. The dimer has midpoint \(\mathbf R\), unit axis \(\mathbf N\) and half-length \(d\). Along the axis define \(g(s)=\mathbf N\cdot\nabla V(\mathbf R+s\mathbf N)\). The curvature wanted is \(g'(0)=\mathbf N\cdot H\mathbf N\). Write \(V_3=g''(0)\) and \(V_4=g'''(0)\) for the third and fourth derivatives of \(V\) along the axis.

The midpoint force is needed anyway, so the economical choice adds one end:
\[
C_1=\frac{g(d)-g(0)}{d}=g'(0)+\frac d2V_3+\frac{d^2}{6}V_4+O(d^3).
\]
The error is first order in \(d\) unless \(V_3\) vanishes. Using both ends removes the even terms of \(g\). Taylor's theorem with remainder gives
\[
g(\pm d)=g(0)\pm d\,g'(0)+\frac{d^2}{2}g''(0)\pm\frac{d^3}{6}g'''(\xi_\pm).
\]
Subtracting and dividing by \(2d\) leaves the average of two values of \(g'''\). A continuous function takes that average at some \(\xi\) between \(-d\) and \(d\), so
\[
C=\frac{g(d)-g(-d)}{2d}=\mathbf N\cdot H\mathbf N+\frac{d^2}{6}g'''(\xi).
\]
The price of second-order accuracy is one more force per curvature.

## The axis also has an error

The softest direction is not known beforehand. Rotation looks for it by lowering the summed energy of the ends, \(E=V(\mathbf R+d\mathbf N)+V(\mathbf R-d\mathbf N)\). With
\[
\mathbf h=\frac{\mathbf F(\mathbf R-d\mathbf N)-\mathbf F(\mathbf R+d\mathbf N)}{2d},\qquad C=\mathbf N\cdot\mathbf h,
\]
a small rotation \(\delta\mathbf N\perp\mathbf N\) changes the energy by \(\delta E=2d^2\,\mathbf h\cdot\delta\mathbf N\). Rotation therefore stops when the residual \(\mathbf h-C\mathbf N\) vanishes. This is the eigenvector condition of the finite dimer, not of \(H\), because
\[
\mathbf h=H\mathbf N+\frac{d^2}{6}V[\mathbf N,\mathbf N,\mathbf N,\cdot]+O(d^4).
\]
Brackets denote derivatives along the listed directions, and the dot is the free component.

Let \(\mathbf n\) be the softest eigenvector, with eigenvalue \(\lambda_1\), and let \(\mathbf k\) be another, with eigenvalue \(\lambda_k\). Put \(\mathbf N=\mathbf n+\delta_k\mathbf k\) to first order. The \(\mathbf k\) component of the residual is \((\lambda_k-\lambda_1)\delta_k+(d^2/6)V[nnnk]\), so
\[
\delta_k=-\frac{d^2}{6}\frac{V[nnnk]}{\lambda_k-\lambda_1}.
\]
Its effect on \(C\) is of order \(d^4\): the quadratic form changes by \((\lambda_k-\lambda_1)\delta_k^2\), and the fourth-derivative term by \(d^2\) times \(\delta_k\).

For the one-sided difference, \(\mathbf h\) contains \((d/2)V[\mathbf N,\mathbf N,\cdot]\) instead. The same projection gives
\[
\delta_k^{(1)}=-\frac d2\frac{V[nnk]}{\lambda_k-\lambda_1}.
\]
This tilt does affect the curvature at order \(d^2\). The quadratic form rises by \((\lambda_k-\lambda_1)\delta_k^2\). The term \((d/2)V[\mathbf N\mathbf N\mathbf N]\) changes by \(3(d/2)V[nnk]\delta_k=-3(\lambda_k-\lambda_1)\delta_k^2\), by the condition just solved. Hence, through second order,
\[
C_1-\lambda_1=\frac d2V_3+\frac{d^2}{6}V_4-2\sum_k(\lambda_k-\lambda_1)\big(\delta_k^{(1)}\big)^2 .
\]

Both tilts grow as the gap \(\lambda_k-\lambda_1\) closes. At a minimum with threefold symmetry the two lateral curvatures are equal and no softest lateral direction exists, so a search should start displaced from it.

## Turning the axis

Let \(\mathbf T\) be the unit vector along the residual and \(b\) the residual's length. A second pair of forces, with the dimer along \(\mathbf T\), gives the curvature \(c_T\). On a quadratic surface the curvature of \(\mathbf N\cos\theta+\mathbf T\sin\theta\) is
\[
C\cos^2\theta+2b\sin\theta\cos\theta+c_T\sin^2\theta
=\frac{C+c_T}{2}-\frac{c_T-C}{2}\cos2\theta+b\sin2\theta .
\]
It is least when \((\cos2\theta,\sin2\theta)\) is parallel to \((c_T-C,-2b)\). For small \(b\) and \(c_T>C\) this means \(\theta\approx-b/(c_T-C)\). On a real surface the plane is not exactly quadratic, but the turn is repeated until \(b\) is negligible.

To find the rate, let the axis have small components \(x_k\) along the other eigenvectors and put \(\mu_k=\lambda_k-\lambda_1>0\). The curvature error is \(e=\sum\mu_kx_k^2\) to leading order, and the residual components are \(y_k=\mu_kx_k\). A turn changes \(x_k\) to \(x_k-ty_k\), so
\[
e'=e-2t\sum_k y_k^2+t^2\sum_k\mu_ky_k^2 .
\]
The best \(t\) is \(\sum y_k^2/\sum\mu_ky_k^2\), which gives
\[
\frac{e'}{e}=1-\frac{1}{AB},\qquad
A=\frac{\sum\mu_ky_k^2}{\sum y_k^2},\quad
B=\frac{\sum y_k^2/\mu_k}{\sum y_k^2}.
\]
Let \(m\) and \(M\) be the least and greatest \(\mu_k\). From \((\mu_k-m)(M-\mu_k)\ge0\) follows \(\mu_k+mM/\mu_k\le m+M\), and averaging gives \(A+mMB\le m+M\). Since \(2\sqrt{mMAB}\le A+mMB\), we have \(AB\le(m+M)^2/(4mM)\), and
\[
\frac{e'}{e}\le\left(\frac{\kappa-1}{\kappa+1}\right)^2,\qquad \kappa=\frac Mm .
\]
Rotation can therefore be slow when the gap from the softest mode to the second-softest is much smaller than the gap to the stiffest.

## Moving the midpoint

Following \(\mathbf F\) leads downhill, away from the saddle along \(\mathbf n\). The cure is to reverse the force component along the axis. When \(C<0\), the midpoint moves by \(\gamma\) times
\[
\mathbf F^\dagger=(I-2\mathbf N\mathbf N^{T})\mathbf F .
\]
The matrix is a reflection and has an inverse. Thus \(\mathbf F^\dagger=0\) if and only if \(\mathbf F=0\), whatever the error in \(\mathbf N\). This is why a finite dimer need not displace the saddle, provided that \(\mathbf F\) is the force at the midpoint itself and that the finite-difference \(C\) is still negative at the saddle. The second condition can fail for a very long dimer.

A fixed point must also attract. Let \(\mathbf x\) be the displacement from a first-order saddle, so that \(\mathbf F\approx-H\mathbf x\). The axis varies with \(\mathbf x\), but this variation multiplies a force that is itself first order and drops out of the linear problem. With \(\mathbf N=\mathbf n\), every component obeys
\[
x_k\rightarrow(1-\gamma|\lambda_k|)x_k ,
\]
which converges if \(\gamma<2/\max|\lambda_k|\).

Now hold the axis tilted by \(\theta\) from \(\mathbf n\) towards one stable mode \(\mathbf k\). In that plane the flow is \(\dot{\mathbf x}=-M_\theta\mathbf x\) with \(M_\theta=(I-2\mathbf N\mathbf N^T)H\). Its determinant is \((-1)\lambda_1\lambda_k>0\), and its trace is
\[
\lambda_1+\lambda_k-2(\lambda_1\cos^2\theta+\lambda_k\sin^2\theta)
=(\lambda_k-\lambda_1)\cos2\theta .
\]
With a positive determinant, the real parts of both eigenvalues have the sign of the trace. The continuous flow is therefore stable for \(\theta<45^\circ\). The sign test \(C<0\) sets a separate limit: at small \(d\) it requires \(\tan^2\theta<|\lambda_1|/\lambda_k\).

Near a minimum \(C>0\), and the search climbs with \(-(\mathbf F\cdot\mathbf N)\mathbf N\) alone. This branch can stall where \(\mathbf F\perp\mathbf N\), so the scheme carries no guarantee of reaching a saddle from an arbitrary start.

## An adatom saddle known in closed form

A test needs a saddle without too much symmetry; otherwise \(V_3\) vanishes and the one-sided difference looks better than it is. Take a silicon adatom over a rigid hexagonal surface with two inequivalent threefold hollows:
\[
V=D\left[e^{-2\alpha z}-2w(x,y)e^{-\alpha z}\right],
\]
\[
w=1-p\left(\sum_i\cos\theta_i+\tfrac32\right)+q\sum_i\sin\theta_i,\qquad \theta_i=\mathbf G_i\cdot\mathbf r .
\]
The wave vectors are \(G(\tfrac12,\pm\tfrac{\sqrt3}{2})\) and \(G(-1,0)\), with \(G=4\pi/(\sqrt3a)\). For \(a=3.08\) Å, \(G=2.356\) Å⁻¹. The other parameters are \(D=4\) eV, \(\alpha=1.5\) Å⁻¹, \(p=0.150\) and \(q=0.015\).

Setting \(\partial_zV=0\) gives \(e^{-\alpha z}=w\), hence \(V=-Dw^2\). With \(p=P\cos\varphi\), \(q=P\sin\varphi\) and \(\psi_i=\theta_i+\varphi\),
\[
w=1-\tfrac32p-P\sum_i\cos\psi_i .
\]
Lateral equilibrium requires \(\sum\mathbf G_i\sin\psi_i=0\). The three vectors sum to zero and have no other linear relation, so the three sines are equal. At the saddle \(\psi_1=\psi_2=\beta\) and \(\psi_3=\pi-\beta\), up to multiples of \(2\pi\). Since \(\sum\theta_i=0\), \(\beta=3\varphi-\pi\). The cosines are \(-\cos3\varphi,-\cos3\varphi,\cos3\varphi\), all sines are \(-\sin3\varphi\), and
\[
w_s=1-\tfrac32p+P\cos3\varphi=0.919 .
\]
From \(\theta_3=-Gx=-4\varphi\), the saddle lies at \(x=4\varphi/G=0.169\) Å, displaced from the bridge site at \(x=0\) towards the shallow hollow. At the deep hollow each \(\theta_i=2\pi/3\), so \(w=1+\tfrac{3\sqrt3}{2}q=1.039\). The barrier is
\[
4\,(1.03897^2-0.91906^2)=0.939\ \text{eV}=0.0345\ \text{hartree}.
\]

Each \(x\) derivative of \(w\) brings a factor from \((\tfrac12,\tfrac12,-1)G\). With the sines and cosines above,
\[
w_{xx}=\tfrac12PG^2\cos3\varphi,\quad
w_{xxx}=-\tfrac34PG^3\sin3\varphi,\quad
w_{xxxx}=-\tfrac78PG^4\cos3\varphi .
\]
Multiplication by \(-2Dw_s\) gives \(\lambda_1=-2.94\) eV/Å², \(V_3=3.20\) eV/Å³ and \(V_4=-\tfrac74G^2\lambda_1=28.5\) eV/Å⁴. Similarly \(w_{yy}=-3w_{xx}\), so \(\lambda_y=-3\lambda_1=8.82\) eV/Å², while \(\lambda_z=2\alpha^2Dw_s^2=15.20\) eV/Å². A further \(z\) derivative of the term containing \(w\) multiplies it by \(-\alpha\), so \(V[xxz]=-\alpha\lambda_1\) and \(V[xxxz]=-\alpha V_3\). The corresponding derivatives with one \(y\) vanish by mirror symmetry.

## Reading the errors

At \(d=0.05\) Å the two-ended formula predicts a curvature error of \(0.0025\times28.53/6=0.0119\) eV/Å². The rotated dimer gives the same to three digits, 0.4% of \(|\lambda_1|\). Between \(d=0.10\) and 0.05 Å the observed order is 1.996.

For one end at \(d=0.10\) Å, the first two terms are 0.160 and 0.048 eV/Å². The tilt is \(d\alpha\lambda_1/[2(\lambda_z-\lambda_1)]=-0.0121\) rad, contributing \(-2\times18.14\times0.0121^2=-0.005\). The sum, 0.202, agrees with the computed 0.202 eV/Å², more than four times the two-ended error of 0.047. This is for the end on the \(+x\) side; with the opposite end the first term changes sign and the error is \(-0.117\) eV/Å², 2.5 times the two-ended error in size. If \(q=0\), then \(V_3=0\) and the linear curvature error disappears, but \(V[xxz]\) and the linear tilt remain.

The rotation constant is \(\kappa=18.14/11.75=1.54\). From the worst direction of a small starting tilt, one turn on the quadratic surface reduces the curvature error to 0.0457 of its value, as the bound allows. The bound does not cover large tilts: from \((1,1,1)\) the factor is 0.105, and it approaches 1 for the worst axes nearly perpendicular to \(\mathbf n\).

Three searches used displacements \((0.25,0.10,0.05)\), \((0.45,-0.10,0)\) and \((0.70,0.20,-0.05)\) Å from the deep hollow, with \(d=0.01\), 0.10 and 0.30 Å respectively. Each began with its axis along \((1,1,1)\), used \(\gamma=0.08\) Å²/eV and limited a move to 0.1 Å. All reached the closed-form saddle to about \(3\times10^{-11}\) Å, stopping at a residual force below \(10^{-10}\) eV/Å. They took 91, 89 and 87 steps; since start and length changed together, these counts do not rank the lengths. The first search began where \(C=2.46\) eV/Å² and so used the climbing branch too. Near the end each step multiplied its residual force by 0.765, as given by \(1-0.08\times2.94\).

For tilts towards \(y\), the frozen-axis flow was stable at 44° and unstable at 46°. The sign test is stricter here: \(\tan^2\theta=1/3\), or 30°.

## When the midpoint force is omitted

One force can be saved by moving the dimer with the mean of its end forces. Taylor expansion gives
\[
\tfrac12(\mathbf F_++\mathbf F_-)=\mathbf F-\frac{d^2}{2}V[\mathbf N,\mathbf N,\cdot]+O(d^4).
\]
At a displacement \(\mathbf u\) from the saddle this vanishes when \(-H\mathbf u-(d^2/2)V[nn\cdot]=0\), hence
\[
\mathbf u=-\frac{d^2}{2}H^{-1}V[nn\cdot],\qquad
\Delta V=\tfrac12\mathbf u\cdot H\mathbf u=O(d^4).
\]
At \(d=0.05\) Å the predicted shifts are 0.00136 Å along \(x\) and −0.00036 Å along \(z\); the search gives 0.00138 and −0.00036 Å. The saddle energy is wrong by only \(-1.8\times10^{-6}\) eV. Here the saving is harmless for the barrier, but the error grows as the fourth power of \(d\) at leading order.

## Choosing the length with noisy forces

Truncation alone favours a short dimer. Suppose, however, that every force component carries independent random noise of standard deviation \(\sigma\). The difference of two forces along \(\mathbf N\) has variance \(2\sigma^2\), so \(C\) has standard deviation \(\sigma/(\sqrt2d)\). At fixed axis \(\mathbf n\), the mean squared error is
\[
\left(\frac{V_4}{6}\right)^2d^4+\frac{\sigma^2}{2d^2}.
\]
Setting its derivative to zero gives \(4(V_4/6)^2d^3=\sigma^2/d^3\), hence
\[
d_{\rm best}=\left(\frac{3\sigma}{|V_4|}\right)^{1/3}.
\]
For \(\sigma=0.001\) eV/Å this is 0.047 Å, and a scan with random forces finds the same. The least root-mean-square error is 0.018 eV/Å², or 0.6% of \(|\lambda_1|\). Correlated errors in the two forces would change this optimum.

For this surface and noise, a half-length near 0.05 Å with two end forces gives the most accurate curvature. The error of the axis is least near 0.1 Å instead, but at either length it is only about \(10^{-3}\) rad, far below the tilt limits found above. The midpoint force removes the remaining \(d\)-dependent bias of the saddle; force noise still limits its position.

## The surface beside real SiC epitaxy

The lattice constant and the two kinds of hollow are roughly those of SiC(0001), and 1800 K is a rough temperature for its vapour-phase epitaxy. The energies are round model values, not a calculation for SiC. The harmonic rate is the one-way thermal flux \(\sqrt{k_BT/2\pi m}\) times the ratio of Gaussian configuration integrals at saddle and well. With three equivalent exits,
\[
k=\frac{3}{2\pi}\sqrt{\frac{\det H_{\rm well}}{m\lambda_y\lambda_z}}\;e^{-\Delta E/k_BT}.
\]
For a mass of 28 u this is \(2.05\times10^{13}e^{-6.055}=4.8\times10^{10}\) s⁻¹. Classical anharmonicity multiplies it by 0.92, and the leading tunnelling correction by 1.0008. To size the effect of a yielding substrate, let one elastic coordinate of rough stiffness \(K=10\) eV/Å² be pulled by the adatom with the force \(f=2c(\sum_i\cos\theta_i+\tfrac32)\), where \(c=1\) eV/Å. This form is meant only for the path between hollows; where all \(\theta_i=0\) it would pull so strongly that the adatom bound there more deeply than in the hollows. The force vanishes at the hollows and is 0.922 eV/Å at the rigid saddle, where relaxation lowers the energy by \(f^2/(2K)=0.0425\) eV. When the saddle is also allowed to move, the barrier falls by 0.041 eV; at fixed prefactor this raises the rate by a factor of 1.3. The relaxation also softens \(\lambda_y\) at the saddle from 8.82 to 7.27 eV/Å², which raises the harmonic prefactor by about 1.10, so the total factor is about 1.4. With these assumed values of \(K\) and \(c\), the rigid substrate is the largest of the three neglects sized here. The lowering scales roughly as \(c^2/K\), so a weaker coupling could change that order. Reconstruction, adsorbed hydrogen, steps and recrossing are not sized and may matter more. The reverse barrier is only \(2.0\,k_BT\), so an adatom may leave the shallow hollow before it has thermalized there. Successive hops then need not be independent, and a diffusion coefficient built from the hop rates alone should be checked by dynamics. The numerical output below gives the remaining digits.

## Calculated quantities

```
Lattice constant 3.08 A; wave number G 2.3556 1/A
Depth D 4.0 eV; alpha 1.5 1/A; p 0.150; q 0.015
Phase phi 0.09967 rad; P 0.15075
w at deep, shallow, saddle: 1.03897, 0.96103, 0.91906
Deep hollow x,y,z (A): [-0.88912  1.54    -0.02549]
Exact saddle x,y,z (A): [0.16925 1.54    0.05627]
Distance along x, deep hollow to saddle: 1.0584 A
Forward barrier 0.93916 eV = 0.034514 hartree
Reverse barrier 0.31563 eV
Saddle curvatures n,e,z: -2.93861, 8.81584, 15.20406 eV/A^2
Soft curvature -0.030241 hartree/bohr^2
V3 along n 3.20060 eV/A^3; V4 along n 28.53496 eV/A^4
Curvature errors after rotation (eV/A^2):
  d 0.20 A: two ends 0.187741; midpoint and end 0.484079
  d 0.10 A: two ends 0.047402; midpoint and end 0.201689
  d 0.05 A: two ends 0.011880; midpoint and end 0.090501
  d 0.01 A: two ends 0.000476; midpoint and end 0.016425
Observed order, two ends: 1.9964
d 0.05 A: error predicted 0.011890 eV/A^2
  axis tilt found 1.1028e-04, formula 1.1026e-04 rad
One-sided d 0.001 A: tilt found -1.2145e-04 rad
  tilt formula -1.2148e-04 rad
Rotation kappa 1.5435; error factor 0.04566
  rotation factor from formula 0.04566
Translation step gamma 0.08 A^2/eV
  d 0.01 A: 91 steps, 3 with C>0; miss 3.0e-11 A
  d 0.10 A: 89 steps, 0 with C>0; miss 3.1e-11 A
  d 0.30 A: 87 steps, 0 with C>0; miss 3.3e-11 A
First curvature of first search 2.4639 eV/A^2
Step factor found 0.76491, formula 0.76491
Tilt limit for C<0 toward mode e: 30.00 degrees
Mean end force, d 0.05 A:
  shift found x,z: 0.001376, -0.000361 A
  shift formula x,z: 0.001361, -0.000362 A
  resulting saddle-energy error -1.791e-06 eV
Force noise 0.0010 eV/A: best d scan 0.0473 A
  best d formula 0.0472 A; least rms 0.01835 eV/A^2
Mass 28 u; T 1800 K; kT 0.15511 eV
Harmonic prefactor 2.0542e+13 1/s; escape rate 4.8205e+10 1/s
Forward, reverse barrier / kT: 6.055, 2.035
Anharmonic rate factor: 0.9966 at 100 K
Anharmonic rate factor: 0.9228 at 1800 K
Leading Wigner tunnelling factor 1.000760
Substrate spring 10.0 eV/A^2; coupling 1.0 eV/A
  barrier lowering 0.04121 eV; estimate 0.04254 eV
  Boltzmann factor of the lowering 1.3043
```
